# Diffraction centre of mass as a probe-averaged phase gradient

A map of diffraction-pattern centres of mass has been recorded across a p–n junction and is to be compared with a device calculation. Before any number is compared, a choice has to be made. The calculated field can be set against the map point by point, or it can first be averaged over the illuminating probe. If it is averaged, the weight must be known, and also whether that weight survives lens aberrations and phase changes of several radians. For a thin pure phase object there is a definite answer: the weight is the probe intensity. The notes below start with a uniform phase gradient and then remove the restrictions one at a time.

## 1. A uniform gradient

Let $\mathbf r$ be the position in the specimen plane and $\mathbf k$ the spatial frequency in cycles per length, so that

$$\Psi(\mathbf k)=\int\psi(\mathbf r)\,e^{-2\pi i\mathbf k\cdot\mathbf r}\,d^2r .$$

The focused probe at scan position $\mathbf R$ is $\psi_p(\mathbf r-\mathbf R)$, normalised to one electron. A pure phase object multiplies it by $e^{i\phi(\mathbf r)}$ with $\phi$ real. "Thin" means that this multiplication is the whole effect: the wave does not spread sideways inside the specimen.

Take $\phi=\mathbf g\cdot\mathbf r+\phi_0$, and write $\Psi_p$ for the transform of the probe at $\mathbf R$. Then

$$\Psi(\mathbf k)=e^{i\phi_0}\int\psi_p(\mathbf r-\mathbf R)\,e^{-2\pi i(\mathbf k-\mathbf g/2\pi)\cdot\mathbf r}d^2r=e^{i\phi_0}\,\Psi_p(\mathbf k-\mathbf g/2\pi).$$

The pattern $|\Psi|^2$ is the empty-beam pattern moved rigidly by $\mathbf g/2\pi$. The factor $1/2\pi$ comes from measuring $\mathbf k$ in cycles and $\phi$ in radians. If the empty beam has its centre of mass at $\mathbf k_0$, the new one is at $\mathbf k_0+\mathbf g/2\pi$.

When the gradient varies across the probe, there is in general no single displacement, and the intensity inside the pattern is usually rearranged. The mean position is still simple, as the next stage shows.

## 2. Any gradient

Assume that $\phi$ has a bounded gradient and that the detector collects every scattered electron. The centre of mass is

$$\langle\mathbf k\rangle=\frac{\int\mathbf k\,|\Psi|^2d^2k}{\int|\Psi|^2d^2k}.$$

**Denominator.** Parseval's theorem gives $\int|\Psi|^2d^2k=\int|\psi|^2d^2r$. Since $|e^{i\phi}|=1$, this equals $\int|\psi_p|^2d^2r=1$.

**Numerator.** Differentiating the inverse transform $\psi=\int\Psi e^{2\pi i\mathbf k\cdot\mathbf r}d^2k$ shows that $\nabla\psi$ has the transform $2\pi i\mathbf k\Psi$. Parseval's theorem for the pair $\psi$, $\nabla\psi$ reads

$$\int\psi^*\nabla\psi\,d^2r=\int\Psi^*\,(2\pi i\mathbf k)\,\Psi\,d^2k ,$$

and therefore

$$\langle\mathbf k\rangle=\frac{1}{2\pi i}\int\psi^*\nabla\psi\,d^2r. \tag{1}$$

Both functions must be square integrable. The lens aperture limits the spatial frequencies of $\psi_p$, so $\psi_p$ is smooth and $\nabla\psi_p$ is square integrable. The other part of $\nabla\psi$ is $\psi_p\nabla\phi$ times a phase factor, and it is square integrable because $\nabla\phi$ is bounded.

**Product rule.** With $\psi_p$ taken at $\mathbf r-\mathbf R$,

$$\nabla\psi=e^{i\phi}\left(\nabla\psi_p+i\psi_p\nabla\phi\right),\qquad \psi^*=e^{-i\phi}\psi_p^* .$$

The phase factors cancel in the product:

$$\psi^*\nabla\psi=\psi_p^*\nabla\psi_p+i|\psi_p|^2\nabla\phi .$$

Nothing has been expanded in powers of $\phi$, so the phase need not be weak. Inserting this in (1) gives

$$\langle\mathbf k\rangle=\frac{1}{2\pi i}\int\psi_p^*\nabla\psi_p\,d^2r+\frac1{2\pi}\int|\psi_p|^2\nabla\phi\,d^2r .$$

**The first term.** This is (1) with the specimen removed, hence the empty-beam centre of mass $\mathbf k_0$. Let $A(\mathbf k)$ be the complex aperture function, whose argument holds the aberrations. The probe at $\mathbf R$ has the transform $A(\mathbf k)e^{-2\pi i\mathbf k\cdot\mathbf R}$, so

$$\mathbf k_0=\int\mathbf k\,|A(\mathbf k)|^2d^2k .$$

Both the aberration phase and the scan phase have modulus one and drop out. For a centred, evenly filled aperture $\mathbf k_0=0$.

The result is

$$\boxed{\;\langle\mathbf k\rangle(\mathbf R)=\mathbf k_0+\frac1{2\pi}\int|\psi_p(\mathbf r-\mathbf R)|^2\,\nabla\phi(\mathbf r)\,d^2r\;} \tag{2}$$

The statement that the centre of mass gives the averaged gradient thus needs $\mathbf k_0=0$ or the subtraction of $\mathbf k_0$. The integral is a cross-correlation: the probe intensity is laid over the specimen unreversed. For a probe with inversion symmetry this coincides with a convolution.

**Limits.** For $\nabla\phi=\mathbf g$ the integral is $\mathbf g$, which is stage 1. If nearly all the probe intensity lies where $\nabla\phi$ is almost constant, and the weak tails of the probe do not meet a much steeper gradient, (2) returns approximately the local gradient. Aberrations leave the law intact, but they change $|\psi_p|^2$ and so change which average is taken.

**Test.** In a periodic box of side 1, take

$$\phi=2\sin[2\pi(x+2y)]+1.3\cos[2\pi(2x-y)+0.4],$$

which spans 6.60 rad, and a probe with defocus, astigmatism and coma. At three probe positions the centre of mass of the computed pattern was compared with the average of the analytic gradient. The largest component of $\langle\nabla\phi\rangle/2\pi$ was 4.016 cycles per box side, and the largest disagreement was $9\times10^{-16}$ in the same unit. With the aperture shifted by 3 cycles per box side, the agreement was equally close once $\mathbf k_0$ had been subtracted.

## 3. A sinusoidal phase and the loss of fine detail

The next case has a gradient that varies on a chosen scale. Let $\phi=b\sin(2\pi qx)$, so that $\partial_x\phi=2\pi qb\cos(2\pi qx)$. Define

$$M(q)=\int|\psi_p(\mathbf u)|^2e^{2\pi iqu_x}d^2u .$$

Put $\mathbf r=\mathbf R+\mathbf u$ in (2), with $\mathbf k_0=0$. For a probe with inversion symmetry the sine part of the average vanishes and $M$ is real, so

$$\langle k_x\rangle=qb\,M(q)\cos(2\pi qR_x).$$

A strong sinusoidal phase produces many diffraction orders, yet the centre of mass stays linear in $b$.

To find $M$, insert $\psi_p(\mathbf u)=\int A(\mathbf k)e^{2\pi i\mathbf k\cdot\mathbf u}d^2k$ and its conjugate. The integral over $\mathbf u$ forces $\mathbf k'=\mathbf k+\mathbf q$, where $\mathbf q$ has length $q$ along $x$:

$$M(q)=\int A(\mathbf k)A^*(\mathbf k+\mathbf q)\,d^2k .$$

For an aberration-free circular aperture of radius $k_a$, $|A|^2=1/(\pi k_a^2)$ inside, and $M$ is the overlap area of two discs at distance $q$ divided by $\pi k_a^2$. The overlap consists of two equal circular segments. With $s=q/2k_a=\cos\beta$, each has the area $k_a^2(\beta-\sin\beta\cos\beta)$. Hence

$$M(q)=\frac2\pi\left[\arccos s-s\sqrt{1-s^2}\right],\qquad 0\le s\le1, \tag{3}$$

and $M=0$ for $s>1$. Detail with a period below $1/(2k_a)$ does not move the centre of mass at all.

At small $s$, $\arccos s\approx\pi/2-s$ and $\sqrt{1-s^2}\approx1$, so $M\approx1-4s/\pi$. The loss starts in proportion to $q$, not to $q^2$, so a sharp-edged aperture attenuates even rather coarse structure noticeably. With aberrations the integrand acquires phase factors, and $|M|$ cannot exceed the value in (3).

## 4. Removing the assumptions

**Cut detector.** The proof uses all $\mathbf k$. In the box of stage 2, a detector ending at the aperture edge gave an error of 0.918 cycles per box side. Electrons scattered beyond the edge are lost, and their contribution to the mean is missing.

**Absorption.** Let the specimen also multiply the wave by a real amplitude $a(\mathbf r)$. The product rule gives

$$\psi^*\nabla\psi=a^2\psi_p^*\nabla\psi_p+a|\psi_p|^2\nabla a+ia^2|\psi_p|^2\nabla\phi .$$

The centre of mass is real, so after division by $i$ the imaginary part of this expression is what remains:

$$\langle\mathbf k\rangle=\frac{\int a^2\left(|\psi_p|^2\nabla\phi+\operatorname{Im}\psi_p^*\nabla\psi_p\right)d^2r}{2\pi\int a^2|\psi_p|^2d^2r}.$$

The probe's own current, $\operatorname{Im}\psi_p^*\nabla\psi_p$, is now weighted by $a^2$ and need not cancel across the probe, even for a centred aperture. An aberrated probe in the box, with $a=\exp[-0.4(1+\sin2\pi x)]$, gave an error of 1.352 cycles per box side when this current was left out and $7\times10^{-16}$ when it was kept. For an aberration-free aperture in focus that has inversion symmetry about $\mathbf k=0$, such as a centred disc, $\psi_p$ is real apart from a constant phase. The current then vanishes, and an average weighted by the transmitted intensity remains.

**Thickness.** Split the specimen into two phase slices $\phi_1$ and $\phi_2$ with free propagation between them. Equation (2) holds for any incident wave with a finite centre of mass, so it can be applied twice. Propagation multiplies $\Psi$ by a factor of modulus one and leaves $\langle\mathbf k\rangle$ unchanged. Therefore

$$\langle\mathbf k\rangle=\mathbf k_0+\frac1{2\pi}\int\left(\rho_1\nabla\phi_1+\rho_2\nabla\phi_2\right)d^2r,$$

where $\rho_1,\rho_2$ are the electron densities arriving at the slices. If $\rho_2=\rho_1=|\psi_p|^2$, the thin-object law returns. In the box, with half of $\phi$ in each slice and a propagation strong enough to reshape the probe, the thin-object law was wrong by 0.505 cycles per box side.

**Crystal.** Suppose that a lattice-periodic factor $c(\mathbf r)=\sum_{\mathbf g}c_{\mathbf g}e^{2\pi i\mathbf g\cdot\mathbf r}$ multiplies the slow wave $\psi_pe^{i\phi}$, whose transform is $\Psi$. The total transform is $\sum_{\mathbf g}c_{\mathbf g}\Psi(\mathbf k-\mathbf g)$. If the discs do not overlap, the central one has the intensity $|c_0|^2|\Psi(\mathbf k)|^2$. The constant $|c_0|^2$ cancels in the centre of mass, so the central disc obeys (2) for the slow phase.

The whole pattern may not. For amplitudes 0.9, 0.3 and 0.1 at $g=0$, $+64$ and $-64$ cycles per box side, unequal side beams add

$$\frac{64\,(0.3^2-0.1^2)}{0.9^2+0.3^2+0.1^2}=5.63\ \text{cycles per box side},$$

which agrees with the 5.626 found from the pattern. The central disc taken alone was right to $2\times10^{-15}$. This argument assumes that the slow field does not itself alter the coefficients $c_{\mathbf g}$, and that they are the same for every direction in the incident cone.

## 5. From phase gradient to electric field

Let $V$ be the electrostatic potential, constant along the beam through a thickness $t$. An electron of charge $-e$ gains kinetic energy $eV$ inside. For a relativistic particle $dE/dp=v$, so to leading order in $eV$ over the beam energy its momentum rises by $eV/v$. The phase is

$$\phi=\frac{eVt}{\hbar v}=C_EtV,\qquad C_E=\frac e{\hbar v}.$$

With $\lambda=h/p$, the mean deflection at small angles is $\boldsymbol\theta=\lambda\langle\mathbf k\rangle$. Taking $\mathbf k_0=0$,

$$\boldsymbol\theta=\frac hp\,\frac1{2\pi}\,\frac{et}{\hbar v}\,\langle\nabla V\rangle=\frac{et}{pv}\langle\nabla V\rangle=-\frac{et}{pv}\langle\mathbf E\rangle. \tag{4}$$

The brackets on the right denote the probe average. The beam moves towards higher potential, against the field, as a negative charge should. Planck's constant has cancelled: $-et\langle\mathbf E\rangle/v$ is the classical impulse, averaged over the places where the electron may pass.

## 6. A silicon carbide junction

Consider a symmetric 4H-SiC p–n junction at 300 K, with net doping $N=10^{18}\ \text{cm}^{-3}$ on each side, built-in voltage $V_b=3.0$ V and relative permittivity 9.7. These are rough typical values. The electrically active thickness is 100 nm, the beam voltage 200 kV and the probe semi-angle 0.3 mrad.

**Field.** In the depletion approximation each side holds a charge density of magnitude $eN$ over a width $w$. Gauss's law gives a triangular field with peak $E_0=eNw/\varepsilon$. The area under the triangle is $V_b=E_0w$. Eliminating $E_0$,

$$w=\sqrt{\frac{\varepsilon V_b}{eN}}=40.1\ \text{nm},\qquad E_0=\frac{3.0\ \text{V}}{40.1\ \text{nm}}=0.748\ \text{MV/cm}.$$

**Beam.** The wavelength is 2.508 pm, $C_E=7.288$ mrad/(V nm) and $pv/e=343.7$ kV. The phase step across the junction is $7.288\times10^{-3}\times100\times3.0=2.19$ rad, so this is not a weak phase object. Since 0.748 MV/cm is 0.0748 V/nm, an unaveraged peak field would deflect the beam by

$$\theta=\frac{0.0748\times100\ \text{V}}{343.7\ \text{kV}}=21.8\ \mu\text{rad}.$$

**Averaging at the centre.** The aperture edge lies at $k_a=0.1196\ \text{nm}^{-1}$, and the Airy radius is 5.1 nm. A triangle of half-width $w$ is the convolution of two boxes of width $w$, divided by $w$. Its transform is therefore $E_0w\,\mathrm{sinc}^2(qw)$, with $\mathrm{sinc}\,x=\sin\pi x/\pi x$. Filtering by (3) gives the average at the junction:

$$\langle E\rangle=2\int_0^{2k_a}E_0w\,\mathrm{sinc}^2(qw)\,M(q)\,dq=0.694\ \text{MV/cm}.$$

The loss is 7.2 % of the peak field, although the Airy radius is about one eighth of $w$. The linear start of the loss in (3) makes a loss of several per cent plausible: a sinusoidal field of 80 nm period has $s=0.052$ and loses $4s/\pi$, about 7 %, and one of 160 nm period still loses about 3 %. The triangle contains many periods, so this comparison gives only the order of magnitude; the integral gives the value.

**Patterns.** Full diffraction patterns were computed in a periodic cell with an opposite junction 240 nm away. The fields below are magnitudes in MV/cm.

| Position (nm) | Deflection (µrad) | From pattern | Probe average | Local |
|---:|---:|---:|---:|---:|
| 0 | 20.18 | 0.6938 | 0.6938 | 0.7481 |
| 15 | 13.35 | 0.4589 | 0.4589 | 0.4683 |
| 30 | 5.51 | 0.1894 | 0.1894 | 0.1884 |

The pattern follows the probe average, not the local field. For an isolated junction and an exact circular aperture the three averages are 0.6941, 0.4591 and 0.1897 MV/cm. The periodic cell and its pixelated aperture edge thus shift the tabulated averages by up to 0.0003 MV/cm.

At 30 nm the average lies slightly above the local field. Let $\rho(u)$ be the probe intensity integrated along the junction. Since $\rho$ is even,

$$\langle E\rangle-E(R)=\int_0^\infty\rho(u)\left[E(R+u)+E(R-u)-2E(R)\right]du .$$

For $R=30$ nm the bracket vanishes up to $u=10.1$ nm, where the foot of the triangle is reached. It is then positive up to about 50 nm and negative beyond. The positive part, nearer the probe centre, outweighs the tail here. At $R=0$ the bracket is negative for all $u>0$, and the peak is lowered.

**Counting noise.** For a uniformly filled disc of angular radius $\alpha$, the mean square angle is $\alpha^2/2$, half of it along each axis. The spread along $x$ is $\alpha/2=150$ µrad per electron, against a signal of 20.18 µrad. The computed pattern at the junction has a spread of 150.1 µrad, which is used below; an exact circular aperture on an isolated junction gives 150.03 µrad and the same count to the digits shown. For independent electrons, a standard error of 1 % of the signal needs

$$N_e=\left(\frac{150.1}{0.01\times20.18}\right)^2=5.5\times10^5$$

electrons at that position, if none of them loses energy in the specimen. The wide tails of energy-loss scattering raise this number strongly: with the loss model and the 5 mrad window of stage 7 the spread is about 0.86 mrad and the number is about forty times larger. Without these tails, at fixed deflection $N_e$ grows as $\alpha^2$, while for an aberration-free probe a larger $\alpha$ reduces the averaging loss at the peak. The choice of semi-angle trades one against the other.

## 7. The model beside a real lamella

The doping is high compared with the drift layers of SiC power devices. In this symmetric model $E_0=\sqrt{eNV_b/\varepsilon}$, so at fixed $V_b$ a doping of $10^{16}\ \text{cm}^{-3}$ would lower the peak field tenfold. One assumption that can change the number strongly is a field confined to a known thickness. If 10 nm at each face of the 100 nm were electrically dead, the signal would fall by 20 %. If instead bare surfaces kept the bulk potential, the field would continue into the vacuum, and the region up to 80 nm from both faces would add 56 % of the unaveraged peak deflection. Real surfaces may screen the field partly, so neither figure is a prediction. The averaging law concerns the projected phase, stray field included; the step to an internal field is what becomes uncertain.

The vacuum figure follows from Laplace's equation. A surface field $E(x)$ continues to height $z$ with the kernel $z/[\pi(x^2+z^2)]$. Integrating this kernel from 0 to $h$ gives $\ln(1+h^2/x^2)/2\pi$. Two faces and two halves of the triangle then add, relative to $E_0t$,

$$\frac4t\int_0^w\left(1-\frac xw\right)\frac{\ln(1+h^2/x^2)}{2\pi}\,dx .$$

For $h\gg w$ this grows as $\ln h$, so the chosen height matters.

Other effects, again with rough inputs, are these:

- A wedge of 1° with a mean inner potential of 15 V gives a deflection equal to 3.5 % of the unaveraged peak deflection.
- Planes 0.25 nm apart diffract to about 10 mrad. A net imbalance of about 0.2 % of the beam between opposite Bragg discs would equal the whole signal. The discs are well separated at 0.3 mrad, so the central disc can be used alone, under the two conditions stated in stage 4. Near a Bragg condition the second can fail: in a two-beam model of a 100 nm crystal with these planes and no junction field, the centre of mass of the central disc moves by up to 18 µrad for an extinction length of 60 nm and up to 13 µrad for 100 nm. These two values are not bounds. The shift depends strongly on the ratio of thickness to extinction length: it reaches about 40 µrad for 70 nm and for 160 nm, and about 150 µrad near 67 nm and 200 nm, where the central disc is almost extinguished.
- For a mean free path of 130 nm, 54 % of the electrons lose energy. The angular scale of a 22 eV loss is 64 µrad, larger than the signal. If every electron is collected, scattering symmetric about the deflected beam broadens the pattern without moving its mean. A fixed window around the central disc cuts the tails unevenly and lowers the mean: by about 6 % when all electrons in the window are counted, if 54 % of the beam has lost energy once, with Lorentzian tails out to 10 mrad and a round window of 5 mrad radius. With repeated losses at the same mean free path the figure is about 7.5 %. Asymmetric scattering would add a bias of its own.
- Propagation through ten slices changed the deflections by at most $8.7\times10^{-6}$ of their values, so probe spreading is negligible here.
- Estimated built-in voltages are 3.01 V with dopant freeze-out and 3.10 V with full ionization. In the depletion formula at fixed doping, this difference alone changes $E_0$ by about 1.5 %. Solving Poisson's equation with mobile carriers and dopant occupation included gives peak fields of 0.736 MV/cm with freeze-out and 0.755 MV/cm with full ionization, a change of 2.5 %. With full ionization the Debye length is 3.7 nm, which sets the scale on which the corners at the depletion edges are rounded. Freeze-out leaves fewer free carriers to screen the field and makes this scale longer, especially on the p side.
- The peak field is about a quarter of 3 MV/cm, a rough breakdown field for moderately doped 4H-SiC. The breakdown field rises with doping, so the margin at $10^{18}\ \text{cm}^{-3}$ is larger.

For the opening decision, the rule applies where the lamella acts as a thin phase object: the calculated field, projected along the beam with any stray field included, should be averaged with the intensity of the actual probe before comparison. In this junction model, without stray field, omitting the average would produce an apparent 7 % deficit at the peak. The remaining values are listed in the numerical output.

## Computed results

```
PART 1: box of side 1, k in cycles per box side
phase, peak to valley: 6.60 rad
largest mean-gradient component /2pi: 4.016
largest error of the law: 9e-16
same, tilted beam, empty-beam value removed: 1e-15
error if detector is cut at the aperture edge: 0.918
error with absorption, probe current left out: 1.352
error with absorption, probe current kept: 7e-16
error with propagation between two slices: 0.505
crystal, error of whole pattern: 5.626
crystal, error of central disc: 2e-15
PART 2: SiC p-n junction, rough typical parameters
beam 200 kV, semi-angle 0.3 mrad, active thickness 100 nm
doping 1e+18 cm^-3 per side, built-in 3.0 V, permittivity 9.7, 300 K
wavelength: 2.5079 pm; p*v/e: 343.7 kV
interaction constant: 7.288 mrad/(V nm)
aperture edge k_a: 0.1196 1/nm; Airy radius: 5.10 nm
depletion width, both sides: 80.2 nm
peak field: 0.7481 MV/cm
phase step across junction: 2.187 rad
deflection for unaveraged peak field: 21.76 urad
position nm | deflection urad | field from pattern, probe average, local MV/cm
  0.0 |  20.18 | 0.6938, 0.6938, 0.7481
 15.0 |  13.35 | 0.4589, 0.4589, 0.4683
 30.0 |   5.51 | 0.1894, 0.1894, 0.1884
isolated junction, probe average at centre: 0.6941 MV/cm
loss of peak field by averaging (isolated): 7.22 %
rms angle per electron along x: 150.1 urad
electrons for 1 % standard error at centre: 5.53e+05
NEGLECTED EFFECTS (rough inputs)
dead skins of 10 nm per face inside the thickness: -20 % of signal
stray field, bare faces, up to 80 nm height: +56 % of signal
wedge of 1 degree, inner potential 15 V: 3.5 % of signal
Bragg angle for 0.25 nm planes: 10.03 mrad
Bragg imbalance that equals the signal: 0.20 % of beam
propagation in 10 slices, largest relative change: 8.7e-06
electrons with energy loss (path 130 nm): 54 %
angle scale of a 22 eV loss: 64 urad
built-in voltage, dopants fully ionized: 3.10 V; with freeze-out: 3.01 V
ionized share in neutral n side: 59 %, p side: 5.1 %
degeneracy n/Nc: 0.035; p/Nv: 0.0020
Debye length at full ionization: 3.7 nm
peak field / breakdown field of 3 MV/cm: 0.25
tunnelling length gap/(e*field): 44 nm
```
